# Reading the direct $\Gamma_7$ minimum of Ge backwards: from $m^*$ and $g^*$ to band parameters

**Problem.** The effective mass and the g-factor of electrons at the direct $\Gamma_7$ minimum of Ge are given, together with the direct gap. Find the momentum-matrix energy $E_P$ and the spin-orbit splitting $\Delta_0$ of the valence band, with their errors.

## Data

The two readings are made for this exercise and refer to room temperature. Each error is one standard deviation.

| Quantity | Value | Error |
|---|---|---|
| $m^*/m_0$ | 0.038 | 0.0004 |
| $g^*$ | −3.3 | 0.05 |

The direct gap is $E_0=$ 0.8 eV at room temperature (compiled value, Waroquiers 2013). Its error is assumed to be that of rounding, spread uniformly over ±0.05 eV. A uniform spread of half-width $h$ has variance $h^2/3$, so $\sigma_{E_0}=$ 0.029 eV.

Levels outside the five-level model enter through two constants, assumed to be $C=$ −2 ± 0.5 for the mass and $C'=$ −0.02 ± 0.02 for the g-factor. All five errors are taken as independent.

## Conventions and premises

- The electron charge is $-e$, the kinetic momentum is $\boldsymbol\pi=\mathbf p+e\mathbf A$, and the free-electron g-factor is $g_0=2$. The spin energy is $\tfrac12 g^*\mu_B\,\boldsymbol\sigma\cdot\mathbf B$.
- $E_0$ is the distance from the valence top $\Gamma_8$ up to the minimum. The split-off level lies $\Delta_0$ below the valence top.
- The coupling to other levels is kept to second order in $\boldsymbol\pi$, with energy denominators taken at the band edge. The spin-orbit part of the momentum operator is left out.

## From the coupling to $m^*$ and $g^*$

Let $S$ be the orbital of the minimum and $X_i$ the three valence orbitals, with $\langle S|p_i|X_j\rangle=p_{cv}\,\delta_{ij}$ and $E_P=2|p_{cv}|^2/m_0$. In the valence space, with the energy zero at $\Gamma_8$,

$$H_v=\frac{\Delta_0}{3}(\boldsymbol\tau\cdot\boldsymbol\sigma-1),\qquad (\tau_k)_{ij}=-i\varepsilon_{kij}.$$

The operator $\boldsymbol\tau\cdot\boldsymbol\sigma$ has the eigenvalue $1$ on the fourfold level and $-2$ on the twofold one. The projectors on these levels are therefore $(2+\boldsymbol\tau\cdot\boldsymbol\sigma)/3$ and $(1-\boldsymbol\tau\cdot\boldsymbol\sigma)/3$, and

$$\left[(E_0-H_v)^{-1}\right]_{ij}=\frac{\mathcal S}{3}\,\delta_{ij}-\frac{i\mathcal D}{3}\,\varepsilon_{ijk}\sigma_k,$$

$$\mathcal S=\frac{2}{E_0}+\frac{1}{E_0+\Delta_0},\qquad \mathcal D=\frac{1}{E_0}-\frac{1}{E_0+\Delta_0}.$$

The second-order term is this matrix contracted with $\pi_i\pi_j$ and multiplied by $|p_{cv}|^2/m_0^2=E_P/(2m_0)$. The components of $\boldsymbol\pi$ do not commute: $\boldsymbol\pi\times\boldsymbol\pi=-i\hbar e\mathbf B$. With $\mu_B=e\hbar/(2m_0)$ the term becomes

$$\frac{E_P\mathcal S}{3}\,\frac{\pi^2}{2m_0}-\frac{E_P\mathcal D}{3}\,\mu_B\,\boldsymbol\sigma\cdot\mathbf B .$$

The symmetric part of the product changes the mass, and the antisymmetric part changes the g-factor.

## The upper p-like levels and parity

In a zinc-blende crystal the p-like conduction levels $\Gamma_{7c}$ and $\Gamma_{8c}$ also couple to the minimum, with a strength $E_P'$ defined like $E_P$. Let their energies be measured from the valence top, with $E_0<E_{7c}<E_{8c}$, and let spin-orbit mixing between the two p-like sets be left out. The same algebra with negative denominators gives the five-level formulas

$$\frac{m_0}{m^*}=1+\frac{E_P}{3}\mathcal S-\frac{E_P'}{3}\mathcal S'+C,\qquad
\frac{g^*}{g_0}=1-\frac{E_P}{3}\mathcal D-\frac{E_P'}{3}\mathcal D'+C',$$

$$\mathcal S'=\frac{2}{E_{8c}-E_0}+\frac{1}{E_{7c}-E_0},\qquad \mathcal D'=\frac{1}{E_{7c}-E_0}-\frac{1}{E_{8c}-E_0}.$$

Define the two reduced data

$$K=\frac{m_0}{m^*}-1-C,\qquad N=1+C'-\frac{g^*}{g_0}.$$

If all level energies are known, the two linear equations have the solution

$$E_P=\frac{3(K\mathcal D'+N\mathcal S')}{\mathcal S\mathcal D'+\mathcal S'\mathcal D},\qquad
E_P'=\frac{3(N\mathcal S-K\mathcal D)}{\mathcal S\mathcal D'+\mathcal S'\mathcal D}.$$

The denominator is positive for $\Delta_0>0$, so $m^*$ and $g^*$ fix both strengths.

In the diamond lattice, inversion about a bond centre swaps the two atoms A and B of the cell. It turns $s_A$ into $s_B$ and $p_A$ into $-p_B$. The minimum, $s_A-s_B$, is odd. The valence set, $p_A-p_B$, is even, and the upper set, $p_A+p_B$, is odd. Momentum is odd, so its matrix element between two odd states vanishes and $E_P'=0$. Spin-orbit coupling is even and cannot mix the two p-like sets.

One unknown has gone while two equations remain. The second equation, $N\mathcal S=K\mathcal D$, can now determine $\Delta_0$.

## Inversion

With $E_P'=0$ the equations read

$$K=\frac{E_P}{3}\left(\frac{2}{E_0}+\frac{1}{E_0+\Delta_0}\right),\qquad N=\frac{E_P}{3}\left(\frac{1}{E_0}-\frac{1}{E_0+\Delta_0}\right).$$

Two combinations separate the levels: $K+N=E_P/E_0$ and $K-2N=E_P/(E_0+\Delta_0)$. Hence

$$\boxed{E_P=E_0\,(K+N),\qquad \Delta_0=\frac{3E_0N}{K-2N}}$$

A positive splitting requires $0<2N<K$.

The data give $K=$ 27.3 and $N=$ 2.63, which meet this condition. The results are $E_P=$ 24.0 eV and $\Delta_0=$ 286 meV.

## How the errors carry through

Differentiating the boxed formulas gives

$$dE_P=E_0(dK+dN)+\frac{E_P}{E_0}\,dE_0,$$

$$d\Delta_0=\frac{3E_0\,(K\,dN-N\,dK)}{(K-2N)^2}+\frac{\Delta_0}{E_0}\,dE_0.$$

With $\mu=m^*/m_0$, the reduced data change by

$$dK=-\frac{d\mu}{\mu^2}-dC,\qquad dN=dC'-\frac{dg^*}{2}.$$

The table lists the first-order shift of each result when one input rises by its standard deviation.

| Input raised | Shift of $E_P$ (eV) | Shift of $\Delta_0$ (meV) |
|---|---|---|
| $E_0$ | 0.86 | 10 |
| $m^*/m_0$ | −0.22 | 3.6 |
| $g^*$ | −0.020 | −3.4 |
| $C$ | −0.40 | 6.5 |
| $C'$ | 0.016 | 2.7 |

For independent inputs, the variance of a result is the sum of the squares in its column. The covariance is the sum of the products along the rows. This gives

- $E_P=$ 24.0 ± 0.98 eV,
- $\Delta_0=$ 286 ± 13 meV,
- correlation coefficient 0.43.

The gap supplies more than half of each variance. Both results are proportional to $E_0$, so an error in the gap moves them in the same direction and leaves $\Delta_0/E_0$ and $E_P/E_0$ unchanged.

If the gap had no error, the standard deviations would fall to 0.46 eV and 8.6 meV, and the correlation coefficient would become −0.83. Its sign reverses because a larger $K$ raises $E_P$ and lowers $\Delta_0$.

Both parameters belong to the model with the assumed $C$ and $C'$. For other choices of these constants, the boxed formulas apply with the new $K$ and $N$.